Tilt symmetry and scaling exponents in Kardar-Parisi-Zhang growth, part 2

A surface has height h(x,t) above a flat substrate with d lateral dimensions, measured from a plane that rises at the constant part of the growth rate. It obeys the Kardar-Parisi-Zhang equation

∂h/∂t = ν∇²h + (λ/2)|∇h|² + η. (1)

Here ν measures smoothing and λ the dependence of growth rate on slope. The Gaussian noise η has zero mean, strength D and correlation 2D R(x−x′) δ(t−t′), where R has unit integral and a short range a, the lateral cutoff.

A tilt by slope ε gives another solution, with moved noise η′:

h′(x,t) = h(x+λεt,t) + ε·x + (λ/2)ε²t,
η′(x,t) = η(x+λεt,t). (8)

A mean slope u thus shifts the pattern sideways by λut and adds a height λu²t/2. For noise white in time, η′ and η have the same statistics. Noise with memory breaks this statistical symmetry.

The roughness exponent α relates heights to lengths, and the dynamic exponent z relates times to lengths. Coarse-graining may change ν and D but not λ, so a scale-invariant state with finite nonzero λ satisfies

α + z = 2. (22)

The symmetry does not prove that such a state exists. For λ = 0 the linear equation gives instead

z = 2, α = (2−d)/2, α+z = 3−d/2. (23)

The simulation of part (c) integrated (1) in dimensionless units on a ring of length 2π, with modes up to |k| = 6, ν = 1 and λ = 2. It compared 250 surfaces at u = 0 with 250 at u = 2. The drift and decay of mode 1 were measured over a time 0.4. A control used noise with an exponential memory of time constant 0.5.

### (h) What are the separate exponents in one dimension?

Use the stationary distribution of slopes on a ring of length L to find α for d = 1. Then find z and the growth exponent β, defined by w ∝ t^β for the rms width w of a surface that started flat and is not yet limited by L.

**Solution.** Write h = Σ h_k exp(ikx), keep the modes up to |k| = k_max, and consider k ≠ 0. In the linear equation the variance S_k = ⟨|h_k|²⟩ obeys

dS_k/dt = −2νk²S_k + 2D/L. (24)

The first term is the decay of the amplitude at rate νk², counted twice because S_k is quadratic. The second is the noise strength of one mode. It is taken to be equal for all retained modes, so that k_max now serves as the short-range cutoff in place of the width of R. The stationary value is S_k = D/(νk²L), and the modes are Gaussian. Their joint probability is

P ∝ exp[−(ν/2D) ∫ (∂h/∂x)² dx]. (25)

The nonlinear term must not change P. Two properties ensure this. First, it conserves the integral in (25). Integrating by parts, with subscripts x for derivatives, its contribution is

d/dt ½∫h_x² dx = −∫h_xx (λ/2)h_x² dx = −(λ/6)∫(h_x³)_x dx = 0.

The removal of modes beyond k_max does not matter, since h_xx contains none of them.

Second, the nonlinear flow neither compresses nor expands volumes in the space of mode amplitudes. The nonlinear rate of mode k is

N_k = −(λ/2) Σ_q q(k−q) h_q h_(k−q).

The amplitude h_k enters N_k through q = k or q = 0, and both terms contain the factor k × 0. So ∂N_k/∂h_k = 0. The change of P caused by this flow is

−Σ_k ∂(N_kP)/∂h_k = −P Σ_k ∂N_k/∂h_k − Σ_k N_k ∂P/∂h_k.

The first sum vanishes by the second property. The last sum is the rate of change of P along the flow, and it vanishes by the first property. Thus (25) is stationary for nonzero λ as well.

Each slope mode has variance k²S_k = D/(νL), independent of k. In the simulation of part (c), D/(νL) = 1 and there are 12 modes, six of each sign, so the predicted slope variance is 12. The measured values were 12.076 without tilt and 12.039 with tilt, and the test required agreement within 5 %.

For large L and many modes, equal mode variances mean that slopes at different points are uncorrelated:

⟨h_x(x)h_x(x′)⟩ = (D/ν)δ(x−x′).

Integrating the slope over a distance r and squaring gives

⟨[h(x+r)−h(x)]²⟩ = (D/ν)|r|. (26)

Heights that scale as r^α have a squared difference proportional to r^(2α), so α = 1/2. If the large-scale state has finite nonzero λ, (22) gives z = 3/2.

After a time t, correlations extend over a length ξ ∝ t^(1/z). The width is that of a rough surface of this size, w ∝ ξ^α, so

β = α/z = (1/2)/(3/2) = 1/3. (27)

For λ = 0, the same α with z = 2 gives β = 1/4.

### (i) Does a growth model support the relation?

Consider a ring of sites on which neighbouring heights differ by one. Even and odd sites are updated in turn. In the first model each local minimum is raised by two with probability 1/2. In the second, each local maximum is also lowered by two with probability 1/2. What sum α+z is expected for each, and what is found?

**Solution.** In the second model, suppose that both neighbours of a site have height n. The site has height n+1 or n−1, and after the update these two values are equally likely. Its mean is n. If the neighbours differ by two, the site lies halfway between them and does not move. In both cases

mean new height = (left neighbour + right neighbour)/2.

This rule is linear and gives a tilted plane no extra velocity. Hence λ = 0 and the expected sum is 5/2.

In the first model a flat surface grows, whereas a surface of the steepest possible slope has no minima and does not grow. Reflection symmetry forbids a term linear in slope, so a quadratic term is expected, and with it a sum of 2.

The exponent α was found from the stationary widths for 32 and 128 sites. For β, the squared width was taken at 10, 80 and 640 sweeps. Its successive differences remove a constant microscopic width, and their ratio is 8^(2β). Finally z = α/β.

- Deposition only: α = 0.492, β = 0.335, z = 1.469, α+z = 1.961.
- Balanced deposition and removal: α = 0.496, β = 0.249, z = 1.993, α+z = 2.489.

The tests required the sums to lie within 0.15 of 2 and within 0.25 of 2.5. The remaining deviations contain sampling and finite-size errors, which were not separated. A lattice lacks the continuous tilt symmetry, so the first result supports the view that the large-scale state has it. It is not a check of the symmetry on the scale of the sites.

### (j) What does the tilt do to a growing HfO₂ film?

An amorphous HfO₂ film grows from vapour along its local normal at v = 0.1 nm/s to a thickness of 100 nm. The substrate is tilted by 2.0°, a slope u = 0.03492. Take a density of 9.0 g/cm³, ν = 0.05 nm²/s and a lateral cutoff a = 1 nm. Find the sideways shift and extra height caused by the tilt. Judge whether the film should show the exponents of the nonlinear state.

**Solution.** Growth by v along the normal raises the height, measured vertically, at the rate

∂h/∂t = v√(1+|∇h|²) ≈ v + (v/2)|∇h|². (28)

Thus λ = v = 0.1 nm/s. The growth time is 100/0.1 = 1000 s, and

shift = λut = 0.1 × 0.03492 × 1000 = 3.492 nm,
extra height = λu²t/2 = 0.1 × 0.03492² × 1000/2 = 0.061 nm.

Without the small-slope expansion, a weak feature on the plane drifts at vu/√(1+u²), the derivative of (28) with respect to slope. The extra growth rate is v[√(1+u²)−1]. Relative to these expressions, which hold for a smooth plane, the shift is too large by 0.06 % and the extra height by 0.03 %. Roughness adds a larger error, estimated below.

The noise comes at least from random arrival. With the molar mass 210.49 g/mol, one formula unit occupies Ω = 0.03884 nm³. On an area A, the number arriving in time T has mean and variance vAT/Ω. Each arrival raises the mean height by Ω/A, so the height variance is vΩT/A. Equation (1) gives 2DT/A. Hence

D = vΩ/2 = 0.1 × 0.03884/2 = 0.00194 nm⁴/s.

For a first estimate of the roughness, use the linear equation. Solving (24) from a flat start, now per unit area in two dimensions, gives the spectrum

S(k,t) = [D/(νk²)][1 − exp(−2νk²t)].

Integration of kS/(2π) up to k = π/a gives w², and its square root is w = 0.152 nm. This is less than the size of one formula unit, Ω^(1/3) = 0.34 nm, so a continuous height is only a rough description here. The corresponding rms slope is 0.175. For Gaussian slopes of this size, the quadratic term in (28) overstates the mean extra growth rate due to roughness by 1.5 %, relative to the full square root. The correction to the tilt response depends on what the tilt does to smoothing and noise. Suppose first that both keep the form they have in (1). The next term of the square root, −|∇h|⁴/8, averaged over Gaussian slopes that favour no direction, then lowers the effective λ by a fraction equal to the slope variance, 0.175² = 0.03. The shift and the extra height found above are too large by about 3 %. Suppose instead that smoothing and arrival, like the growth itself, have no preferred direction. Tilting the substrate then merely rotates the whole rough film. Its volume grows at v times its true surface area, so it thickens along the substrate normal at about v(1+0.175²/2), which is 1.5 % faster than v. The shift and the extra height are then too small by about 1.5 %. For the fixed growth time of 1000 s, the sign of this correction therefore depends on the growth process. Roughness also makes the film reach 100 nm about 1.5 % sooner. At that fixed thickness, the shift and the extra height are too large by about 4.5 % in the first case and nearly exact in the second.

For a feature of height w and width ℓ, the nonlinear term is about λw²/(2ℓ²) and the smoothing term about νw/ℓ². Their ratio is

λw/(2ν) = 0.1 × 0.152/(2 × 0.05) = 0.15.

By this rough estimate the film is still governed mainly by smoothing and noise, and the exponents of the nonlinear state should not be expected at this thickness. The tilt law (8) does not depend on reaching that state.

Noise memory is a further concern. If it lasts as long as the growth of one molecular layer, Ω^(1/3)/v = 3.4 s, the shift in that time is 0.012 nm. At the shortest wavelength, 2a, this is a phase of only 0.037 rad, but a small phase does not guarantee a small relative error in the drift. A wave relaxes in a time 1/(νk²). For wavelength 2a this is 2.0 s, shorter than the memory, so such waves largely follow noise that does not drift, and their own drift falls well below the value in (8). A wave of length 20 nm relaxes in about 200 s, much longer than the memory, and keeps nearly the full drift.

The growth rate is a rough typical value for vapour deposition, and the density is a rough value for an amorphous film. A thickness of 100 nm suits an optical coating but is far above the few nanometres of a transistor gate insulator. The shift is thickness times slope and shrinks in proportion. The value of ν is a round choice: a value about four times smaller would bring the ratio 0.15 to order one. The cutoff a is equally arbitrary. The width depends on it weakly, with w = 0.165 nm for a = 0.5 nm and 0.173 nm for a = 0.34 nm. The slope variance grows as 1/a². For a = 0.5 nm the rms slope is 0.35, the 3 % drop of λ becomes about 10 %, the 1.5 % faster thickening about 6 %, and the 4.5 % error at fixed thickness about 17 %. These roughness corrections are therefore estimates of size for a = 1 nm, not properties of the film. The assumption of growth along the normal can also fail. If atoms arrive in a vertical beam and stay where they land, each unit of horizontal area receives the same amount whatever the slope. If the film also keeps a fixed density, then λ = 0 and the shift falls from 3.492 nm to zero. If instead atoms stick at their first contact, including the side of a step, they leave voids and the porosity rises with slope. The height then grows faster on a slope and λ is positive again, as in ballistic deposition. Shadowing makes the growth nonlocal, and facets would introduce preferred slopes if the film crystallized. Facets break the symmetry, and shadowing can do so when the vapour has a preferred direction. Neither effect has been estimated. The values used here are collected in the numerical output.

Calculated quantities

```
KPZ simulation, dimensionless: nu, lam, tilt = 1.0 2.0 2.0
Modes kept: 6; replicas per tilt: 250
Correlation lag: 0.4; noise memory in control: 0.5
Predicted velocity gain: 4.000
White noise, measured velocity gain: 3.977
White noise, lam from correlation drift: 2.015
White noise, decay rate of mode 1: 1.892
Linear decay rate of mode 1: 1.000
Flat-spectrum slope variance: 12.000
Measured slope variance, untilted: 12.076
Measured slope variance, tilted: 12.039
Noise with memory, velocity gain: 2.922
Noise with memory, apparent lam: 1.095
Lattice sizes for alpha: 32, 128 sites
Lattice times for beta: (10, 80, 640) sweeps
Deposition only: alpha=0.492, beta=0.335
Deposition only: z=1.469, alpha+z=1.961
Balanced: alpha=0.496, beta=0.249
Balanced: z=1.993, alpha+z=2.489
HfO2 growth rate = lam: 0.100 nm/s
HfO2 thickness: 100.0 nm; time: 1000 s
HfO2 tilt: 2.0 degrees; slope: 0.03492
HfO2 film density: 9.0 g/cm3
HfO2 molar mass: 210.49 g/mol
HfO2 formula-unit volume: 0.03884 nm3
Noise strength D: 0.001942 nm4/s
Smoothing nu: 0.050 nm2/s; cutoff: 1.0 nm
Sideways shift: 3.492 nm
Extra height from tilt: 0.06097 nm
Small-slope error of shift: 0.0610 %
Small-slope error of extra height: 0.0305 %
Linear-theory rms roughness w: 0.1520 nm
Linear-theory rms slope: 0.1746
Small-slope error from roughness: 1.480 %
One-layer growth time: 3.386 s
Shift during one-layer time: 0.01183 nm
Noise-memory phase at cutoff: 0.0372 rad
Nonlinear/smoothing ratio lam*w/(2*nu): 0.1520
```
